# The Two-Thirds Law for Coercive Field in Slowly Ramped Ferroelectric Switching

**Q.** You want to predict how the coercive field of a ferroelectric gate capacitor grows with ramp rate. What exactly is the model, and what do you call the coercive field?

**A.** The polarization \(P\) is uniform through the film and obeys the Landau-Khalatnikov equation

\[
\rho\,\frac{dP}{dt}=E-g(P),\qquad g(P)=aP+bP^3,\quad a<0<b .
\]

Here \(\rho\) is a viscosity and \(g\) is the slope of the Landau energy density \(aP^2/2+bP^4/4\). The field rises as \(E=E_c+rt\), so \(t=0\) is the moment when it passes the static coercive field \(E_c\). The film starts on the negative branch, well below \(E_c\). The apparent coercive field \(E^*\) is the field at which \(P=0\), and the excess is \(E^*-E_c\).

**Q.** Then fix \(E_c\) first. Why is there a sharp static value at all?

**A.** At rest \(E=g(P)\), and a state is stable where \(g'>0\). The negative branch ends where \(g'=a+3bP^2=0\), at \(P=-P_c\) with

\[
P_c=\sqrt{\frac{|a|}{3b}},\qquad
E_c=g(-P_c)=|a|P_c-bP_c^3=\tfrac23|a|P_c ,
\]

because \(bP_c^2=|a|/3\). The stable state merges there with the unstable one, and for \(E>E_c\) neither exists: the branch ends in a fold.

Now measure \(P\) in \(P_c\), field in \(|a|P_c\) and time in \(\rho/|a|\). With \(x=P/P_c\), \(s=|a|t/\rho\) and \(h=E/(|a|P_c)\), the equation becomes

\[
\frac{dx}{ds}=h+x-\frac{x^3}{3}.
\]

Put \(x=-1+y\). Then

\[
x-\frac{x^3}{3}=-1+y-\frac{y^3-3y^2+3y-1}{3}=-\frac23+y^2-\frac{y^3}{3}.
\]

The linear terms cancel, as they must at a fold. Writing \(h-\tfrac23=Rs\),

\[
\frac{dy}{ds}=Rs+y^2-\frac{y^3}{3},\qquad R=\frac{\rho r}{a^2P_c}. \tag{1}
\]

The unit of ramp rate is \(|a|P_c\) divided by \(\rho/|a|\), which gives this \(R\). A slow ramp means \(R\ll1\).

**Q.** If the ramp is slow, the film should follow the static curve. Why is the excess not simply proportional to \(r\), as for an ordinary lag?

**A.** An ordinary lag needs a finite restoring rate. On the branch that rate is \(g'/\rho\), and it vanishes at the fold. Just past \(E_c\) the driving force is small too, so the film lingers.

To find for how long, let \(y=\delta w\) and \(s=T/\delta\). The left side of (1) becomes \(\delta^2\,dw/dT\), the drive \(RT/\delta\), and the quadratic term \(\delta^2w^2\). All three are of the same size if \(R/\delta=\delta^2\), so \(\delta=R^{1/3}\). Dividing by \(\delta^2\),

\[
\frac{dw}{dT}=T+w^2-\frac{\delta}{3}w^3. \tag{2}
\]

The scaled excess field is \(Rs=\delta^2T=R^{2/3}T\). If the film leaves the bottleneck at a finite \(T\) that does not depend on \(R\), the exponent is two thirds.

**Q.** That "if" carries the whole argument. Show me that such a \(T\) exists.

**A.** Drop the cubic term for the moment. The remaining equation \(w'=T+w^2\) is a Riccati equation. Put \(w=-\phi'/\phi\):

\[
-\frac{\phi''}{\phi}+\frac{\phi'^2}{\phi^2}=T+\frac{\phi'^2}{\phi^2}
\quad\Longrightarrow\quad \phi''+T\phi=0 .
\]

Since \(\mathrm{Ai}''(z)=z\,\mathrm{Ai}(z)\), and likewise for \(\mathrm{Bi}\), the solutions are combinations of \(\mathrm{Ai}(-T)\) and \(\mathrm{Bi}(-T)\).

Long before the fold, \(T\to-\infty\), the film must sit on the stable branch \(w\simeq-\sqrt{-T}\). For large positive \(z\), \(\mathrm{Ai}'/\mathrm{Ai}\simeq-\sqrt z\) and \(\mathrm{Bi}'/\mathrm{Bi}\simeq+\sqrt z\). Any admixture of \(\mathrm{Bi}\) would dominate in the past and put the film on the unstable branch. Hence

\[
w_0(T)=\frac{\mathrm{Ai}'(-T)}{\mathrm{Ai}(-T)} . \tag{3}
\]

This diverges when \(-T\) reaches the first zero of \(\mathrm{Ai}\), \(a_1=-2.338\). So the exit is at \(T=|a_1|\), a pure number.

In a full integration of (1) at \(R=10^{-7}\), the scaled polarization \(w\) at \(T=-2,0,1,2\) was \(-1.518,-0.728,-0.019,2.715\). Formula (3) gives \(-1.520,-0.729,-0.019,2.719\).

**Q.** Real ramps start at a finite time, perhaps from a state that is not on the branch.

**A.** A small deviation \(\Delta P\) obeys \(\rho\,d\Delta P/dt=-g'(P)\Delta P\). With \(dt=dE/r\), it shrinks by the factor \(\exp[-\int g'\,dE/(\rho r)]\) on the way to the fold. The exponent is of order \(-1/R\) for a start well below \(E_c\).

I tried two starts at \(R=10^{-3}\): \(x=-\sqrt3\) at \(h=0\), and \(x=-2.5\) at \(h=0.4\). Their crossing fields agreed to within one part in a million of the excess.

**Q.** Your solution becomes infinite, but the polarization does not. And you defined \(E^*\) by \(P=0\), not by a pole.

**A.** The pole marks where the quadratic approximation hands over to a fast jump. In the jump \(y\) is of order one, and the drift \(Rs\), of order \(R^{2/3}\), is small beside \(y^2\). So

\[
\frac{dy}{ds}\simeq y^2\left(1-\frac y3\right),\qquad
\frac{1}{y^2(1-y/3)}=\frac1{y^2}+\frac1{3y}+\frac{1/9}{1-y/3}.
\]

The state \(P=0\) is \(y=1\). Integrating from a small \(y\), reached at time \(s\), to \(y=1\), reached at \(s^*\),

\[
s^*-s=\frac1y-\frac13\ln y-1+\frac13\ln\frac32 , \tag{4}
\]

up to terms that vanish with \(y\). The large part \(1/y\) is the time still left before the pole, which (3) already counts. What remains is of order one apart from a logarithm. The delay to the pole is \(|a_1|R^{-1/3}\), which is much longer. Multiplying by \(R\) to turn time into field, the leading result stands:

\[
h^*-\tfrac23\simeq|a_1|R^{2/3}.
\]

Restoring units,

\[
E^*-E_c\simeq|a_1||a|P_c\left(\frac{\rho r}{a^2P_c}\right)^{2/3}
=|a_1|\left(\frac{\rho^2r^2P_c}{|a|}\right)^{1/3},
\]

and \(P_c/|a|=1/\sqrt{3b|a|}\), so

\[
\boxed{E^*-E_c\simeq2.338\left(\frac{\rho^2r^2}{\kappa}\right)^{1/3},\qquad \kappa=\sqrt{3b|a|}} \tag{5}
\]

for \(R\to0\).

**Q.** A logarithm is a poor thing to wave away. How large is the correction?

**A.** It can be found by carrying the cubic term of (2) to first order. Write \(w=w_0+\delta w_1\):

\[
w_1'=2w_0w_1-\tfrac13w_0^3 .
\]

Let \(A(T)=\mathrm{Ai}(-T)\), so that \(A'=-w_0A\). Then

\[
(A^2w_1)'=A^2(w_1'-2w_0w_1)=-\tfrac13A^2w_0^3=-\frac{\mathrm{Ai}'(-T)^3}{3\,\mathrm{Ai}(-T)} .
\]

On the stable branch \(w_1\) grows only as a power of \(|T|\), while \(A^2\) decays exponentially, so \(A^2w_1\to0\) in the past. With \(T=|a_1|-u\),

\[
A^2w_1=-\frac13\int_{a_1+u}^{\infty}\frac{\mathrm{Ai}'(z)^3}{\mathrm{Ai}(z)}\,dz .
\]

Near the zero, \(\mathrm{Ai}(a_1+u)\simeq\mathrm{Ai}'(a_1)u\), so the integral behaves as \(\mathrm{Ai}'(a_1)^2(C-\ln u)\). This defines its finite part \(C\), and quadrature gives \(C=-1.0085\). Thus \(w_0\simeq1/u\), \(w_1\simeq-(C-\ln u)/(3u^2)\), and

\[
\frac1y=\frac1\delta\left(\frac1{w_0}-\frac{\delta w_1}{w_0^2}\right)=\frac u\delta+\frac{C-\ln u}{3}.
\]

This holds together with (4) when \(\delta\ll u\ll\delta^{1/3}\). The upper limit is needed because \(1/w_0=u+|a_1|u^3/3+\dots\) and because (4) drops the drift, so that each step neglects a term of order \(u^3/\delta\). Insert this \(1/y\) in (4), with \(s=(|a_1|-u)/\delta\) and \(\ln y\simeq\ln\delta-\ln u\). The terms in \(u/\delta\) and in \(\ln u\) cancel, and \(\ln(1/\delta)=\frac13\ln(1/R)\). Multiplying \(s^*\) by \(R\),

\[
h^*-\tfrac23\simeq|a_1|R^{2/3}+R\left[\tfrac19\ln\tfrac1R+c\right],\quad
c=\tfrac C3-1+\tfrac13\ln\tfrac32=-1.201 . \tag{6}
\]

**Q.** Does the full equation agree, or have you matched two approximations to each other?

**A.** Integration of (1) without approximation gives:

| \(R\) | excess\(/R^{2/3}\) | bracket, integrated | bracket, (6) |
|---|---|---|---|
| \(10^{-1}\) | 1.956 | −0.824 | −0.945 |
| \(10^{-3}\) | 2.292 | −0.463 | −0.434 |
| \(10^{-5}\) | 2.340 | 0.069 | 0.078 |
| \(10^{-7}\) | 2.341 | 0.588 | 0.590 |

The second column overshoots 2.338 slightly. That follows from (6): the bracket changes sign when \(\ln(1/R)=9\times1.201\), near \(R=2\times10^{-5}\). For slower ramps the limit is therefore approached from above.

The exponent between neighbouring decades rises from 0.618, between \(R=10^{-1}\) and \(10^{-2}\), to 0.6668, between \(10^{-6}\) and \(10^{-7}\). A fit over faster ramps would thus return an exponent somewhat below two thirds.

**Q.** And if the ramp is not slow at all?

**A.** Then the answer depends on where the ramp began. Take \(R\gg1\), starting at \(h=0\) on the branch \(x=-\sqrt3\). The field soon exceeds the restoring force, so \(dx/ds\simeq h\). Since \(dh=R\,ds\), this gives \(x\simeq-\sqrt3+h^2/(2R)\), and \(x=0\) at \(h^*\simeq\sqrt{2\sqrt3\,R}\). The exponent tends to one half in that limit. The two-thirds law belongs to the slow side.

**Q.** An experimenter may read the coercive field from the current peak. Would that spoil the exponent?

**A.** No. During the jump the current is proportional to \(y^2-y^3/3\), whose derivative \(2y-y^2\) vanishes at \(y=2\), that is at \(P=+P_c\). The time from \(y=1\) to \(y=2\) is

\[
\left[-\frac1y+\frac13\ln\frac{y}{1-y/3}\right]_1^2=\frac12+\frac13\ln4=0.962 .
\]

The peak field therefore lies above \(E^*\) by \(0.962R\) in scaled units, at leading order. Integration at \(R=10^{-4}\) gave \(0.957R\). This alters the term of order \(R\) and leaves the \(R^{2/3}\) term alone.

**Q.** Many ferroelectrics need a sixth-order term in the energy. Is the exponent an accident of the quartic form?

**A.** It needs a smooth \(g\) with a quadratic maximum at the end of the branch. For \(E^*\) read at \(P=0\), \(g\) must also stay below that maximum from there to \(P=0\), so that no other stable state catches the jump on the way. Expanding about it with \(p=P+P_c\), where \(-P_c\) is now the position of that maximum,

\[
\rho\dot p=rt+\kappa p^2+\dots,\qquad\kappa=-\tfrac12g''(-P_c).
\]

For the quartic energy \(-\frac12g''=3bP_c=\sqrt{3b|a|}\), as in (5). The scaling and the Airy solution use nothing else. For \(g=-x+x^3/3+0.1x^5\), with unit viscosity and ramp rate \(10^{-6}\), the integrated excess was 1.006 times the prediction. If \(g''\) also vanished at the end of the branch, the balance of terms, and with it the exponent, would change.

**Q.** So far this is a bare capacitor. A gate stack has a dielectric in series.

**A.** Let a ferroelectric capacitor of area \(A_f\) and thickness \(t_f\) be wired to a gate of area \(A_g\) and capacitance \(C_g\) per area. The node between them starts neutral and holds no trapped charge. Neglecting the film's background permittivity, the gate carries the charge density \(PA_f/A_g\), so

\[
\frac{V}{t_f}=E+\lambda P,\qquad \lambda=\frac{A_f}{A_g}\,\frac{1}{C_gt_f}.
\]

With \(V/t_f\) as the applied field, the equation keeps its form and \(a\) becomes \(a_s=a+\lambda\). Everything above holds if \(a_s<0\). Otherwise \(g\) rises monotonically, and there is no fold and no static hysteresis.

At fixed \(b\), \(\rho\) and applied ramp rate, the load lowers \(E_c\propto|a_s|^{3/2}\) and raises the excess, which varies as \(|a_s|^{-1/6}\). It also raises \(R\propto|a_s|^{-5/2}\), so close to \(a_s=0\) the law demands extremely slow ramps.

**Q.** Put numbers in.

**A.** Take a 10 nm film with \(P_r=20\) µC/cm² and a bare static coercive field of 1.2 MV/cm. These are rough values in the range of hafnium zirconium oxide. From \(P_r^2=|a|/b\) and \(E_c=\frac23|a|P_r/\sqrt3\),

\[
|a|=\frac{3\sqrt3}{2}\,\frac{1.2\times10^8}{0.20}=1.559\times10^9\ \text{m/F},
\]

and \(b=|a|/P_r^2=3.897\times10^{10}\) m⁵/(F C²). The gate is 20 times larger in area and has 3 nm of SiO₂, so \(C_g=1.151\) µF/cm² and

\[
\lambda=\frac{0.05}{0.01151\times10^{-8}}=4.34\times10^8\ \text{m/F},\quad
a_s=-1.1245\times10^9\ \text{m/F}.
\]

Hence \(P_c=9.81\) µC/cm², the static coercive field of the stack is 0.735 MV/cm (0.735 V), and \(\kappa=1.147\times10^{10}\) V m³/C². With \(\rho=1\) Ω m and 1 V/µs, \(r=10^{14}\) V/(m s) and

\[
E^*-E_c\simeq2.338\left(\frac{10^{28}}{1.147\times10^{10}}\right)^{1/3}=2.23\times10^6\ \text{V/m}=0.0223\ \text{MV/cm}.
\]

| ramp (V/µs) | \(R\) | integrated (MV/cm) | law (5) | with (6) |
|---|---|---|---|---|
| 0.1 | \(8.1\times10^{-5}\) | 0.0048 | 0.0048 | 0.0048 |
| 1 | \(8.1\times10^{-4}\) | 0.0220 | 0.0223 | 0.0220 |
| 10 | \(8.1\times10^{-3}\) | 0.0976 | 0.1037 | 0.0978 |

At 1 V/µs the excess is 3 % of the static value, or 22 mV. Relative to the integrated excess, the law is 2 % high there and 6 % high at 10 V/µs.

**Q.** Which neglected effects could hide 22 mV?

**A.** A static shift could hide it in a single measurement, though not in its dependence on rate. The largest one estimated here comes from the background permittivity \(\epsilon_b\) of the film. The charge becomes \(P+\epsilon_bE\), so \(V/t_f=\sigma E+\lambda P\) with \(\sigma=1+\lambda\epsilon_b\). Solving for \(E\) replaces \(r\) by \(r/\sigma\) and \(a_s\) by \(a+\lambda/\sigma\), and applied fields are \(\sigma\) times those in the reduced equation. For a relative permittivity of 25 the coercive field rises by 15 %, five times the excess itself, while the excess rises by 2.5 % according to (5), or 2.7 % when integrated.

Silicon under the gate oxide adds another static shift. The gate charge is negative at the fold, so n-type silicon is depleted there. For a doping of \(10^{20}\) cm⁻³ the depletion approximation, used in the output, gives a drop of 7 mV. That is below \(kT/q=26\) mV, where the approximation fails. Poisson's equation with Fermi-Dirac statistics and full ionization gives about 30 mV. The coercive voltage falls by about this much, which is more than the excess itself.

A series resistance \(R_s\) adds \(R_sA_f/t_f\) to \(\rho\). For 50 Ω and 1 µm² this is 0.005 Ω m, and the excess rises by 0.3 %. For a test capacitor of 100 µm by 100 µm it would be 50 Ω m and would swamp the assumed viscosity.

The film field peaks near the bare coercive value, 1.2 MV/cm, shortly before the fold. The 1.18 MV/cm in the output is an estimate for the onset of the jump, \(E^*+\lambda P_c\). Both are below a rough breakdown limit of 4 MV/cm. The oxide field at remanent polarization is 2.9 MV/cm, against a rough limit of 10. The estimated tunnelling charge during the ramp, about \(2\times10^{-6}\) µC/cm², is negligible beside the 0.49 µC/cm² on the gate at the fold. Waiting before the ramp is another matter. At zero applied voltage the remanent polarization keeps about 0.7 V across the oxide, and a rough tunnelling estimate with a barrier of 3.1 eV and an oxide mass of 0.4 \(m_e\) gives a loss of 1 % of the gate charge within milliseconds. The estimate is exponentially sensitive to these inputs: a mass of 0.5 \(m_e\) or a barrier of 3.6 eV lengthens the time to tens of milliseconds, and both together to about a second. The assumption of a neutral node therefore holds only if the ramp follows soon after the film is set.

**Q.** You have left out temperature. Near the fold the barrier vanishes, so noise should win.

**A.** It depends on the volume that switches as a unit. At a field \(d\) below \(E_c\), the states are at \(p=\pm\sqrt{d/\kappa}\), and the barrier per volume is

\[
\int_{-\sqrt{d/\kappa}}^{\sqrt{d/\kappa}}(d-\kappa p^2)\,dp=\frac43\,\frac{d^{3/2}}{\sqrt\kappa}.
\]

Take \(d\) equal to the field scale of the bottleneck, \((\rho^2r^2/\kappa)^{1/3}\). The barrier is then \(\frac43\rho r/\kappa\), or \(1.16\times10^4\) J/m³ at 1 V/µs. For the whole film of 1 µm² at 300 K this is \(2.8\times10^4\,kT\), and noise in the uniform mode is negligible. For a capacitor that consists of a single grain of 10 nm side, with its gate scaled down in the same ratio, it is only 2.8 \(kT\).

A low barrier does not by itself mean an early escape, because the ramp crosses one such field scale in about 10 ns, too short for many attempts. The last line of the output counts attempts over the whole ramp, and at the rate \(|a_s|/\rho\), about 25 times the Kramers prefactor \(\sqrt{\kappa d}/(\pi\rho)\) near the fold. On both counts it overstates the effect when it puts escape 0.017 MV/cm below \(E_c\). Adding thermal noise to the equation of motion of such a grain gives a mean crossing about 0.019 MV/cm above \(E_c\) at 1 V/µs, with a scatter of 0.006, against 0.0220 without noise. At 0.1 V/µs the noiseless excess is 0.0048 MV/cm, and noise of similar size roughly cancels it on average. The law thus needs a ramp slow enough for \(R\ll1\), yet fast enough that \(\frac43\rho r/\kappa\), times the switching volume, exceeds \(kT\) several times over.

**Q.** Then would you use this for an actual hafnium zirconium oxide film?

**A.** As a description of the uniform mode, with care. Real films of this kind are polycrystalline and can switch by nucleation and growth of domains, so uniform switching is the assumption they break. The series gate makes this serious. Its load follows only the mean polarization, so a grain free to switch alone feels the film field \(E\) and loses stability at the bare coercive field, 1.2 MV/cm. The film reaches that field at \(P=-P_r/\sqrt3=-11.5\) µC/cm², where the applied field is \(1.2-0.50=0.70\) MV/cm. This is about 0.04 MV/cm below the static value of the stack, so free grains begin to switch early. They do not finish early. Each grain that switches raises the mean polarization and lowers the film field on the others, so the applied field must keep rising. At \(P=0\) the load term vanishes, and the applied field equals a film field held near the bare coercive value. Integrating 400 free grains with a spread of 1 to 5 % in \(a\) at 1 V/µs puts \(P=0\) at about 1.17 to 1.20 MV/cm, depending on the distribution assumed, instead of 0.757 for uniform switching. The law for the stack therefore requires grains coupled strongly enough to switch together. Nucleation at defects can shift the coercive field further, by an amount this model cannot supply. The coefficients \(a\) and \(b\) are effective ones, fixed by film-like values of \(P_r\) and \(E_c\).

The viscosity is the least certain input. Since \(\rho\) and \(r\) enter as a product, \(\rho=10\) Ω m at 1 V/µs gives the last row of the table, 0.098 MV/cm.

The area ratio of 20 is a design choice that matters. With equal areas and the same oxide, \(\lambda\) would be \(8.7\times10^9\) m/F, larger than \(|a|\), and this model would have no static hysteresis. The oxide field at \(P_r\) would be 58 MV/cm, far past breakdown.

A measured exponent near two thirds would be consistent with passage through a fold, but would not by itself prove uniform switching. One would also ask whether the prefactor agrees with an independently known \(\rho\), and whether series resistance has been excluded. The numerical output below gives the remaining digits.

## Table of computed values

```
|a1| = 2.33811; C = -1.0085; offset = -1.2010 (no unit)
Scaled: R, excess, excess/R^(2/3), next term found, formula (no unit)
  1e-01 4.2135e-01 1.9557 -0.8238 -0.9452
  1e-02 1.0147e-01 2.1862 -0.7052 -0.6893
  1e-03 2.2918e-02 2.2918 -0.4628 -0.4335
  1e-04 5.0177e-03 2.3290 -0.1960 -0.1776
  1e-05 1.0859e-03 2.3396 0.0688 0.0782
  1e-06 2.3414e-04 2.3414 0.3295 0.3340
  1e-07 5.0432e-05 2.3408 0.5877 0.5899
Local exponents, fast to slow: 0.6183 0.6462 0.6597 0.6647 0.6663 0.6668
Bottleneck: t/tau, scaled p simulated, Airy (no unit)
  -2 -1.5182 -1.5202
  0 -0.7283 -0.7290
  1 -0.0185 -0.0190
  2 2.7153 2.7187
Peak-current shift / R = 0.9573; formula 0.9621
Sixth-order energy: simulated/law = 1.0056
Film 10 nm, oxide 3 nm, area ratio 0.05
Film area = 1 um2; viscosity = 1.0 ohm m
Remanent P = 20 uC/cm2
Bare static coercive field = 1.20 MV/cm
a = -1.5588e+09 m/F; b = 3.8971e+10 m5/(F C2)
Gate capacitance = 1.151 uF/cm2
load = 4.3439e+08 m/F; a + load = -1.1245e+09 m/F
Fold polarization Pc = 9.807 uC/cm2
Stack static coercive field = 0.7352 MV/cm
Stack static coercive voltage = 0.7352 V
kappa = 1.1466e+10 V m3/C2; tau at 1 V/us = 9.554 ns
Ramp V/us, R, excess MV/cm: simulated, 2/3 law, with next term
  0.1 8.064e-05 0.00480 0.00481 0.00480
  1.0 8.064e-04 0.02195 0.02234 0.02197
  10.0 8.064e-03 0.09759 0.10369 0.09777
Excess voltage at 1 V/us, simulated = 21.95 mV
Neglected effects at 1 V/us:
Background permittivity 25: coercive field +15.23 %
  and excess +2.54 %
50 ohm in series: excess +0.33 %
Silicon band drop at fold (1e20 cm-3) = 7.24 mV
Film field at switching = 1.18 MV/cm (rough limit 4)
Oxide field at remanent P = 2.90 MV/cm (rough limit 10)
Oxide voltage there = 0.869 V
Tunnel charge in ramp = 2.2e-06 uC/cm2 (barrier 3.1 eV, 0.4 m_e)
Gate charge at fold = 0.490 uC/cm2
Barrier one field scale below fold: film 2.81e+04 kT (300 K)
  and 10 nm grain 2.81 kT; log of attempts 6.72
Grain escapes early by about 0.0171 MV/cm
```
